**Second-order Brillouin-Wigner energy of N separated subsystems**

The program tests the equation x = N Σ v_k²/(Δ_k + x) for the correlation energy −x of N identical, non-interacting subsystems, where v_k are the couplings to the reference, Δ_k the excitation gaps, and the perturbation has zero expectation value in the reference. It asserts that this equation agrees with BW2 evaluated from full product-space matrices for small two-level and three-level systems, and that the N² term at fourth order is cancelled in Rayleigh-Schrödinger theory but not in BW2. For hydrogen molecules in RHF/cc-pVDZ it asserts the bounds on x, the local exponent and the large-N expansion √(NS) − m1/2 + c/√(NS), with S = Σ v_k², m1 and m2 the averages of Δ_k and Δ_k² weighted by v_k², and c = m2/2 − 3m1²/8. A Hartree-Fock calculation on three molecules 200 Å apart is asserted to agree with the equation for N = 3. The output shows the BW2 energy per molecule falling from −0.711 eV at N = 1 to −0.008 eV at N = 10⁶, while the local exponent falls from 0.991 to 0.503. If the first-order energy w per subsystem is left in the perturbation, the program asserts saturation at S/|w| for the molecules, where w is negative because the nuclear repulsion is kept out of the perturbation, and x close to Nw for a two-level model with positive w.

## Numerical check

```python
"""
Second-order Brillouin-Wigner (BW2) energy of N identical non-interacting
subsystems.  Result under test: the correlation energy -x obeys
    x = N * sum_k v_k^2 / (gap_k + x),
so x -> sqrt(N*S) - m1/2 for large N, with S = sum_k v_k^2 and
m1 = sum_k v_k^2 gap_k / S, when the reference expectation value of the
perturbation V is zero.  If that value is N*w, each gap becomes gap - N*w:
x then saturates at S/|w| for w < 0 and follows N*w for w > 0.
v_k: coupling of excitation k to the reference; gap_k: its excitation energy.
Tests use full product-space matrices and Hartree-Fock on H2 molecules.
Internal molecular energies are in hartree; printed ones are in eV.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from pyscf import gto, scf, mp, fci, ao2mo


def bw2_root(weights, gaps):
    """Positive x solving x = sum(weights/(gaps+x)) above all poles."""
    weights, gaps = np.ravel(weights), np.ravel(gaps)
    keep = weights > 0
    weights, gaps = weights[keep], gaps[keep]
    floor = max(0.0, -gaps.min())
    low = floor + 1e-9 * (1 + floor)
    high = floor + 1.01 * np.sqrt(weights.sum()) + 1e-8 * (1 + floor)
    return brentq(lambda x: x - np.sum(weights / (gaps + x)),
                  low, high, xtol=1e-15, rtol=1e-14)


def product_space(local, n):
    """Sum of one-subsystem operators in the full product space."""
    d = len(local)
    total = np.zeros((d**n, d**n))
    for i in range(n):
        total += np.kron(np.kron(np.eye(d**i), local), np.eye(d**(n - i - 1)))
    return total


def bw2_from_matrices(h0, v):
    """BW2 from its definition, using every state of the product space."""
    levels = np.diag(h0)
    return bw2_root(v[0, 1:]**2, levels[1:] - levels[0] - v[0, 0])


# ---- two-level subsystems: closed form, exact energy, truncated CI
gap, v = 1.0, 0.2
h0_local = np.diag([0.0, gap])
v_local = np.array([[0.0, v], [v, 0.0]])
exact_one = (np.sqrt(gap**2 + 4 * v**2) - gap) / 2
for n in range(1, 7):
    h0, pert = product_space(h0_local, n), product_space(v_local, n)
    x = bw2_from_matrices(h0, pert)
    assert abs(x - (np.sqrt(gap**2 + 4 * n * v**2) - gap) / 2) < 1e-11
    assert abs(np.linalg.eigvalsh(h0 + pert)[0] + n * exact_one) < 1e-11
    few = np.where(np.diag(h0) < 1.5 * gap)[0]
    truncated = (h0 + pert)[np.ix_(few, few)]
    assert abs(np.linalg.eigvalsh(truncated)[0] + x) < 1e-11

# ---- fourth order in v: the N^2 term and its cancellation
n4 = 5
h0, pert = product_space(h0_local, n4), product_space(v_local, n4)
resolvent = np.zeros(2**n4)
resolvent[1:] = -1 / np.diag(h0)[1:]
R = np.diag(resolvent)
second = (pert @ R @ pert)[0, 0]
chain = (pert @ R @ pert @ R @ pert @ R @ pert)[0, 0]
renorm = -second * (pert @ R @ R @ pert)[0, 0]
unit4 = v**4 / gap**3
assert abs(chain / unit4 + n4 * (n4 - 1)) < 1e-9
assert abs(renorm / unit4 - n4**2) < 1e-9
assert abs((chain + renorm) / unit4 - n4) < 1e-9
weak = 0.01
x_weak = bw2_from_matrices(h0, pert * weak / v)
bw_fourth = (-x_weak + n4 * weak**2 / gap) / (weak**4 / gap**3)
# the next term of the series is smaller by 2*N*weak^2/gap^2 = 0.001
assert abs(bw_fourth / n4**2 - 1) < 3e-3

# ---- three-level subsystems with internal couplings and V_00 = N*w
h0_three = np.diag([0.0, 0.8, 1.7])
for w in (0.0, -0.3, 0.05):
    v_three = np.array([[w, 0.2, -0.15], [0.2, 0.1, 0.25], [-0.15, 0.25, -0.2]])
    for n in (1, 2, 4):
        x = bw2_from_matrices(product_space(h0_three, n),
                              product_space(v_three, n))
        counted = bw2_root(n * np.array([0.2, 0.15])**2,
                           np.array([0.8, 1.7]) - n * w)
        assert abs(x - counted) < 1e-11

# ---- positive w: the lowest root follows N*w
w_pos, n_big = 0.1, 1e6
x_pos = bw2_root([n_big * v**2], [gap - n_big * w_pos])
assert abs(x_pos - n_big * w_pos - (v**2 / w_pos - gap)) < 1e-3


# ---- hydrogen molecules
bond, spacing = 0.74, 200.0  # angstrom


def hydrogen(n):
    atoms = [("H", (spacing * i, 0.0, z)) for i in range(n) for z in (0.0, bond)]
    mol = gto.M(atom=atoms, basis="cc-pvdz", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    occ, vir = mf.mo_coeff[:, :n], mf.mo_coeff[:, n:]
    nv = vir.shape[1]
    g = ao2mo.general(mol, (occ, vir, occ, vir), compact=False)
    g = g.reshape(n, nv, n, nv)
    # opposite-spin plus both same-spin sets of doubly excited determinants
    weights = g**2 + 0.5 * (g - g.transpose(0, 3, 2, 1))**2
    eo, ev = mf.mo_energy[:n], mf.mo_energy[n:]
    gaps = (ev[None, :, None, None] + ev[None, None, None, :]
            - eo[:, None, None, None] - eo[None, None, :, None])
    return mf, weights.ravel(), gaps.ravel()


mf1, q, D = hydrogen(1)
mf3, q3, D3 = hydrogen(3)
S = q.sum()
m1, m2 = np.sum(q * D) / S, np.sum(q * D**2) / S
rs2 = np.sum(q / D)
assert abs(rs2 + mp.MP2(mf1).kernel()[0]) < 1e-8
fci_corr = fci.FCI(mf1).kernel()[0] - mf1.e_tot


def bw(n):
    return bw2_root(n * q, D)


def exponent(n):
    x = bw(n)
    f, g = np.sum(q / (D + x)), np.sum(q / (D + x)**2)
    return 1 / (1 + x * g / f)


# counting argument against the real three-molecule calculation
x3 = bw2_root(q3, D3)
assert abs(x3 - bw(3)) < 1e-6
assert abs(np.sum(q3 / D3) - 3 * rs2) < 1e-6
# energy of one molecule in the denominators restores proportionality
assert abs(np.sum(q3 / (D3 + bw(1))) - 3 * bw(1)) < 1e-6
assert abs(x3 - 3 * bw(1)) > 1e-4

# bounds, exponent and large-N expansion
for n in (1, 2, 10, 1e2, 1e4, 1e6):
    x = bw(n)
    assert (np.sqrt(m1**2 + 4 * n * S) - m1) / 2 <= x <= np.sqrt(n * S)
    h = 1e-4
    slope = (np.log(bw(n * np.exp(h))) - np.log(bw(n * np.exp(-h)))) / (2 * h)
    assert abs(slope - exponent(n)) < 1e-6
    assert 0.5 < slope < 1
n_huge = 1e10
a = np.sqrt(n_huge * S)
c = m2 / 2 - 3 * m1**2 / 8
assert abs((bw(n_huge) - a + m1 / 2) * a / c - 1) < 2e-2
assert abs(exponent(n_huge) - 0.5) < 1e-3

# unshifted Fock operator: first-order energy w per molecule stays in V
nuc = mf1.mol.energy_nuc()
w = mf1.e_tot - nuc - 2 * mf1.mo_energy[0]
phi = mf1.mo_coeff[:, :1]
J = ao2mo.kernel(mf1.mol, phi, compact=False).ravel()[0]
assert abs(w + J) < 1e-7
w3 = mf3.e_tot - 3 * nuc - 2 * mf3.mo_energy[:3].sum()
assert abs(w3 - 3 * w) < 1e-5


def bw_unshifted(n):
    return bw2_root(n * q, D - n * w)


assert abs(bw2_root(q3, D3 - w3) - bw_unshifted(3)) < 1e-5
limit = S / abs(w)
assert abs(bw_unshifted(1e9) / limit - 1) < 1e-6
assert bw_unshifted(100) < limit

# ---- printed results
eV = constants.physical_constants["Hartree energy"][0] / constants.e
kJ = constants.physical_constants["Hartree energy"][0] * constants.N_A / 1000
print(f"Two-level model, N = {n4}: fourth-order terms in v^4/gap^3")
print(f"  simultaneous-excitation chain: {chain/unit4:.3f}")
print(f"  renormalization term: {renorm/unit4:.3f}")
print(f"  Rayleigh-Schroedinger sum: {(chain+renorm)/unit4:.3f}")
print(f"  BW2 value extracted at v/gap = {weak/gap}: {bw_fourth:.3f}")
print(f"H2, RHF/cc-pVDZ, bond length: {bond} angstrom")
print(f"Test separation of molecules: {spacing:.0f} angstrom")
print(f"Hartree-Fock energy per molecule: {mf1.e_tot*eV:.4f} eV")
print(f"Number of double excitations per molecule: {q.size}")
print(f"Smallest gap: {D.min()*eV:.4f} eV")
print(f"Root coupling strength sqrt(S): {np.sqrt(S)*eV:.4f} eV")
print(f"Weighted mean gap m1: {m1*eV:.4f} eV")
print(f"Ratio m1^2/(4S): {m1**2/(4*S):.2f}")
print(f"Extensive second order (MP2) per molecule: {-rs2*eV:.5f} eV")
print(f"Full CI correlation per molecule: {fci_corr*eV:.5f} eV")
print("BW2: N | total eV | per molecule eV | exponent | % of MP2")
for n in (1, 2, 3, 10, 100, 1000, 10**4, 10**6):
    x = bw(n)
    print(f"  {n} | {-x*eV:.5f} | {-x*eV/n:.5f} | {exponent(n):.4f}"
          f" | {100*x/(n*rs2):.2f}")
print(f"Three-molecule calculation, BW2 total: {-x3*eV:.5f} eV")
pair_error = 2 * bw(1) - bw(2)
print(f"Size-consistency error E(2)-2E(1): {pair_error*eV:.5f} eV")
print(f"  the same: {pair_error*kJ:.3f} kJ/mol")
n_show = 10**6
a_show = np.sqrt(n_show * S)
print(f"N = {n_show}: -sqrt(N S) = {-a_show*eV:.3f} eV")
print(f"  with gap term: {(-a_show+m1/2)*eV:.3f} eV")
print(f"  with next term: {(-a_show+m1/2-c/a_show)*eV:.3f} eV")
print(f"Unshifted Fock: first-order energy w = {w*eV:.4f} eV per molecule")
for n in (1, 10, 100, 1000):
    print(f"  unshifted BW2 total, N = {n}: {-bw_unshifted(n)*eV:.5f} eV")
print(f"  saturation value -S/|w|: {-limit*eV:.5f} eV")
print(f"Positive-w model (gap 1, v {v}, w {w_pos}): x/(N w) = "
      f"{x_pos/(n_big*w_pos):.6f} at N = {n_big:.0f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Two-level model, N = 5: fourth-order terms in v^4/gap^3
  simultaneous-excitation chain: -20.000
  renormalization term: 25.000
  Rayleigh-Schroedinger sum: 5.000
  BW2 value extracted at v/gap = 0.01: 24.975
H2, RHF/cc-pVDZ, bond length: 0.74 angstrom
Test separation of molecules: 200 angstrom
Hartree-Fock energy per molecule: -30.7135 eV
Number of double excitations per molecule: 81
Smallest gap: 42.9859 eV
Root coupling strength sqrt(S): 8.0475 eV
Weighted mean gap m1: 103.3068 eV
Ratio m1^2/(4S): 41.20
Extensive second order (MP2) per molecule: -0.71761 eV
Full CI correlation per molecule: -0.94354 eV
BW2: N | total eV | per molecule eV | exponent | % of MP2
  1 | -0.71123 | -0.71123 | 0.9912 | 99.11
  2 | -1.41018 | -0.70509 | 0.9829 | 98.26
  3 | -2.09750 | -0.69917 | 0.9750 | 97.43
  10 | -6.62735 | -0.66273 | 0.9296 | 92.35
  100 | -46.11898 | -0.46119 | 0.7422 | 64.27
  1000 | -209.85094 | -0.20985 | 0.5921 | 29.24
  10000 | -755.58091 | -0.07556 | 0.5310 | 10.53
  1000000 | -7996.09206 | -0.00800 | 0.5032 | 1.11
Three-molecule calculation, BW2 total: -2.09750 eV
Size-consistency error E(2)-2E(1): 0.01228 eV
  the same: 1.185 kJ/mol
N = 1000000: -sqrt(N S) = -8047.482 eV
  with gap term: -7995.828 eV
  with next term: -7996.094 eV
Unshifted Fock: first-order energy w = -17.9318 eV per molecule
  unshifted BW2 total, N = 1: -0.58431 eV
  unshifted BW2 total, N = 10: -2.31310 eV
  unshifted BW2 total, N = 100: -3.41018 eV
  unshifted BW2 total, N = 1000: -3.59018 eV
  saturation value -S/|w|: -3.61157 eV
Positive-w model (gap 1, v 0.2, w 0.1): x/(N w) = 0.999994 at N = 1000000
ALL CHECKS PASSED
```
